# Landau-Zener Ion Survival in the Bond-Breaking Model of Secondary-Ion Emission: verification in Python

```python
"""Ion survival in the bond-breaking model of secondary-ion emission.

Result under test (Hartree atomic units):
    P = exp(-2 pi H^2 R_c^2 / v),   R_c = 1/D,   D = I - A
I: ionization energy of the leaving atom; A: electron affinity of the vacancy;
H: constant ionic-covalent coupling; v: outward speed at the crossing R_c.
Ionic energy D - s/R (s = 1: bare Coulomb attraction), covalent energy 0.
The reference side is direct propagation of the time-dependent Schroedinger
equation along a classical path; survival is the final population of the
highest adiabatic state, which is the ion at large distance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

STEPS = 2**16


def passage(edges, gap, coupling, speed, offsets=(0.0,)):
    """Start in the lowest adiabatic state; return final vector and survival."""
    size = len(offsets) + 1

    def hamiltonian(position):
        position = np.atleast_1d(position)
        h = np.zeros((len(position), size, size))
        h[:, 0, 0] = gap(position)
        for k, offset in enumerate(offsets, start=1):
            h[:, k, k] = offset
            h[:, 0, k] = h[:, k, 0] = coupling(position)
        return h

    middle = 0.5 * (edges[1:] + edges[:-1])
    dt = np.diff(edges) / speed(middle)
    energy, vectors = np.linalg.eigh(hamiltonian(middle))
    phase = np.exp(-1j * energy * dt[:, None])
    steps = (vectors * phase[:, None, :]) @ vectors.transpose(0, 2, 1)
    while len(steps) > 1:                      # later steps stand on the left
        steps = steps[1::2] @ steps[0::2]
    start = np.linalg.eigh(hamiltonian(edges[0]))[1][0][:, 0]
    final = steps[0] @ start
    top = np.linalg.eigh(hamiltonian(edges[-1]))[1][0][:, -1]
    return final, abs(top @ final)**2


def constant(value):
    return lambda position: value + 0.0 * position


def lz_exponent(H, D, v, s=1.0):
    return 2 * np.pi * H**2 * s / (v * D**2)


def coulomb_exact(H, D, v, s=1.0):
    """exp(-pi g_minus) sinh(pi g_plus)/sinh(pi g), written without overflow."""
    x = np.pi * s / v
    c = D / np.sqrt(D**2 + 4 * H**2)
    return (np.exp(-x * (1 - c)) - np.exp(-2 * x)) / (1 - np.exp(-2 * x))


# Linear crossing: final survival, and the contour integral at the crossing
for H_lin in (0.2, 0.4, 0.7):
    rate = 1.0
    kappa = H_lin**2 / rate
    line = np.linspace(-80, 80, STEPS + 1)
    p_lin = passage(line, lambda x: rate * x, constant(H_lin), constant(1.0))[1]
    assert abs(p_lin - np.exp(-2 * np.pi * kappa)) < 1e-4
    half = np.linspace(-80, 0, STEPS + 1)
    state = passage(half, lambda x: rate * x, constant(H_lin), constant(1.0))[0]
    x = np.linspace(-14, 14, 40001)
    E = 0.5j + x * np.exp(0.25j * np.pi)       # passes above the branch point
    log_E = np.log(E / 1j) + 0.5j * np.pi      # cut runs downward
    integrand = np.exp(0.5j * E**2 / rate - 1j * kappa * log_E)
    integral = np.sum(integrand) * (x[1] - x[0])
    norm = np.sqrt(2 * np.pi * rate) * np.exp(np.pi * kappa)
    assert abs(abs(integral / norm)**2 - abs(state[0])**2) < 1e-4

# Full Coulomb curve, where the linear formula is poor
wide = np.geomspace(1e-7, 400, STEPS + 1)
strong = []
for H_s, v_s, s_s in ((0.5, 0.5, 1.0), (0.3, 2.0, 1.0), (0.4, 0.7, 0.55)):
    p_num = passage(wide, lambda R: 1 - s_s / R, constant(H_s), constant(v_s))[1]
    p_exact = coulomb_exact(H_s, 1.0, v_s, s_s)
    assert abs(p_num - p_exact) < 2e-4
    strong.append((p_num, p_exact, np.exp(-lz_exponent(H_s, 1.0, v_s, s_s))))

# Worked example: Sn+ from SnO2 as one effective bond
EV = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9
KMS = const.physical_constants["atomic unit of velocity"][0] / 1e3
FS = const.physical_constants["atomic unit of time"][0] * 1e15
I_eV, A_eV, H_eV, E_final_eV, mass_u, eps = 7.3, 4.3, 0.10, 7.0, 118.71, 4.0
M = mass_u * const.atomic_mass / const.m_e
D, H = (I_eV - A_eV) / EV, H_eV / EV
R_c, F = 1 / D, D**2


def crossing_speed(final_eV):
    return np.sqrt(2 * (final_eV / EV + D) / M)


v = crossing_speed(E_final_eV)
exponent = lz_exponent(H, D, v)
P = np.exp(-exponent)
v0 = exponent * v

# The slope from finite differences, and the exponent again in SI units
step = 1e-4 * R_c
slope = ((D - 1 / (R_c + step)) - (D - 1 / (R_c - step))) / (2 * step)
assert abs(slope / F - 1) < 1e-6
k_si = const.e**2 / (4 * np.pi * const.epsilon_0)
F_si = ((I_eV - A_eV) * const.e)**2 / k_si
v_si = np.sqrt(2 * (E_final_eV + I_eV - A_eV) * const.e
               / (mass_u * const.atomic_mass))
exponent_si = 2 * np.pi * (H_eV * const.e)**2 / (const.hbar * v_si * F_si)
assert abs(exponent_si / exponent - 1) < 1e-6

# Constant speed along the real Coulomb curve
path = np.geomspace(1.0, 300.0, STEPS + 1)


def bare_gap(R):
    return D - 1 / R


P_num = passage(path, bare_gap, constant(H), constant(v))[1]
P_exact = coulomb_exact(H, D, v)
assert abs(P_num / P_exact - 1) < 3e-3
assert abs(-np.log(P_num) / exponent - 1) < 0.01
correction = -np.log(P_exact) / exponent - 1
assert abs(correction / (-3 * H**2 / D**2) - 1) < 0.02

# Ion slowed by the Coulomb pull: the speed at the crossing is the right one
slowed = {}
for final_eV in (2.0, E_final_eV):
    v_c = crossing_speed(final_eV)

    def slowing(R, energy=final_eV / EV):
        return np.sqrt(2 * (energy + 1 / R) / M)

    slowed[final_eV] = passage(path, bare_gap, constant(H), slowing)[1]
    assert abs(-np.log(slowed[final_eV]) / lz_exponent(H, D, v_c) - 1) < 0.01
v_detector = np.sqrt(2 * E_final_eV / EV / M)
P_detector = np.exp(-lz_exponent(H, D, v_detector))
assert abs(P_detector / slowed[E_final_eV] - 1) > 0.3

# Several covalent levels, all below D and so all crossed: exponents add
spread = 1.0 / EV
P_spread = passage(path, bare_gap, constant(H / np.sqrt(2)), constant(v),
                   (-spread, spread))[1]
sum_rule = sum(2 * np.pi * (H**2 / 2) / (v * (D - e)**2)
               for e in (-spread, spread))
assert abs(-np.log(P_spread) / sum_rule - 1) < 0.01
P_double = passage(path, bare_gap, constant(H), constant(v), (0.0, 0.0))[1]
assert abs(-np.log(P_double) / (2 * exponent) - 1) < 0.01

# Coupling that decays like the tail of the valence orbital
tail = 1 / np.sqrt(2 * I_eV / EV)


def decaying(R):
    return H * np.exp(-(R - R_c) / tail)


P_tail, P_tail_check = [
    passage(np.geomspace(first, 300.0, STEPS + 1), bare_gap, decaying,
            constant(v))[1] for first in (2.0, 3.0)]
assert abs(P_tail / P_tail_check - 1) < 0.05    # adiabatic start: its distance must not matter

# Dielectric: image force from the bound surface charge, ion at height 1
contrast = (eps - 1) / (eps + 1)
force = quad(lambda r: contrast / (2 * np.pi) / (r**2 + 1)**1.5
             * 2 * np.pi * r / (r**2 + 1)**1.5, 0, np.inf)[0]
assert abs(force - contrast / 4) < 1e-8
s = 2 / (eps + 1) + contrast / 4
P_screened = np.exp(-lz_exponent(H, D, v, s))
R_screened = s / D

print("EXAMPLE: Sn+ from SnO2, one effective bond")
print(f"ionization energy I (rough) = {I_eV:.2f} eV")
print(f"vacancy affinity A (chosen) = {A_eV:.2f} eV")
print(f"coupling H (chosen) = {H_eV:.3f} eV")
print(f"atomic mass = {mass_u:.2f} u")
print(f"D = I - A = {D*EV:.3f} eV = {D:.5f} hartree")
print(f"crossing distance R_c = {R_c*NM:.4f} nm = {R_c:.3f} bohr")
print(f"slope difference F = {F*EV/NM:.3f} eV/nm")
print(f"half-width of crossing zone 2H/F = {2*H/F*NM:.4f} nm")
print(f"final ion energy = {E_final_eV:.2f} eV")
print(f"kinetic energy at crossing = {0.5*M*v**2*EV:.2f} eV")
print(f"speed at crossing v = {v*KMS:.4f} km/s = {v:.4e} a.u.")
print(f"characteristic speed v0 = {v0*KMS:.3f} km/s")
print(f"exponent v0/v = {exponent:.4f}")
print(f"Landau-Zener survival P = {P:.5f}")
print("TABLE: final energy, crossing speed, survival")
for final_eV in (2.0, 7.0, 20.0, 50.0, 100.0):
    v_row = crossing_speed(final_eV)
    p_row = np.exp(-lz_exponent(H, D, v_row))
    print(f"  {final_eV:.0f} eV, {v_row*KMS:.3f} km/s, P = {p_row:.5f}")
for H_row in (0.05, 0.20):
    p_row = np.exp(-lz_exponent(H_row / EV, D, v))
    print(f"P for H = {H_row:.2f} eV, final energy 7 eV = {p_row:.3e}")
print("CHECKS AND NEGLECTED EFFECTS (final energy 7 eV)")
print(f"P, propagated, Coulomb curve, constant v = {P_num:.5f}")
print(f"P, exact Coulomb formula = {P_exact:.5f}")
print(f"relative change of exponent by curvature = {100*correction:.3f} %")
print(f"P, propagated, slowing ion = {slowed[E_final_eV]:.5f}")
print(f"P, propagated, slowing ion, final 2 eV = {slowed[2.0]:.5f}")
print(f"P if detector speed is wrongly used = {P_detector:.5f}")
print(f"decay length of coupling = {tail*NM:.4f} nm")
print(f"P, propagated, decaying coupling = {P_tail:.5f}")
print(f"P, hole levels at -1 and +1 eV, same total H^2 = {P_spread:.5f}")
print(f"P, two degenerate hole levels, each with H = {P_double:.3e}")
print(f"time R_c/v = {R_c/v*FS:.1f} fs")
print(f"hole hopping time hbar/(1 eV) = {EV*FS:.3f} fs")
print(f"de Broglie wavelength at crossing = {2*np.pi/(M*v)*NM:.2e} nm")
print(f"dielectric constant (rough) = {eps:.1f}")
print(f"screened Coulomb strength s = {s:.3f}")
print(f"screened crossing distance = {R_screened*NM:.4f} nm")
print(f"P, screened, same H = {P_screened:.5f}")
print(f"decaying coupling at screened crossing = "
      f"{decaying(R_screened)*EV:.3f} eV")
print("STRONG-COUPLING TESTS (D = 1): propagated, exact, Landau-Zener")
for row in strong:
    print("  P = %.5f, %.5f, %.5f" % row)
print("all good")
```

Output:

```
EXAMPLE: Sn+ from SnO2, one effective bond
ionization energy I (rough) = 7.30 eV
vacancy affinity A (chosen) = 4.30 eV
coupling H (chosen) = 0.100 eV
atomic mass = 118.71 u
D = I - A = 3.000 eV = 0.11025 hartree
crossing distance R_c = 0.4800 nm = 9.070 bohr
slope difference F = 6.250 eV/nm
half-width of crossing zone 2H/F = 0.0320 nm
final ion energy = 7.00 eV
kinetic energy at crossing = 10.00 eV
speed at crossing v = 4.0318 km/s = 1.8430e-03 a.u.
characteristic speed v0 = 15.273 km/s
exponent v0/v = 3.7881
Landau-Zener survival P = 0.02264
TABLE: final energy, crossing speed, survival
  2 eV, 2.851 km/s, P = 0.00471
  7 eV, 4.032 km/s, P = 0.02264
  20 eV, 6.115 km/s, P = 0.08227
  50 eV, 9.282 km/s, P = 0.19293
  100 eV, 12.940 km/s, P = 0.30718
P for H = 0.05 eV, final energy 7 eV = 3.879e-01
P for H = 0.20 eV, final energy 7 eV = 2.627e-07
CHECKS AND NEGLECTED EFFECTS (final energy 7 eV)
P, propagated, Coulomb curve, constant v = 0.02293
P, exact Coulomb formula = 0.02293
relative change of exponent by curvature = -0.332 %
P, propagated, slowing ion = 0.02296
P, propagated, slowing ion, final 2 eV = 0.00482
P if detector speed is wrongly used = 0.01081
decay length of coupling = 0.0722 nm
P, propagated, decaying coupling = 0.05050
P, hole levels at -1 and +1 eV, same total H^2 = 0.00499
P, two degenerate hole levels, each with H = 5.386e-04
time R_c/v = 119.0 fs
hole hopping time hbar/(1 eV) = 0.658 fs
de Broglie wavelength at crossing = 8.34e-04 nm
dielectric constant (rough) = 4.0
screened Coulomb strength s = 0.550
screened crossing distance = 0.2640 nm
P, screened, same H = 0.12450
decaying coupling at screened crossing = 1.988 eV
STRONG-COUPLING TESTS (D = 1): propagated, exact, Landau-Zener
  P = 0.15877, 0.15877, 0.04321
  P = 0.79037, 0.79038, 0.75371
  P = 0.57920, 0.57920, 0.45390
all good
```
